**Bounds on phonon free-path accumulation from one conductivity ratio**

For a film-to-bulk conductivity ratio \(r\) and a suppression function \(S\) that decreases with free path, the bulk accumulation \(\alpha\) at any path lies between \(\max[0,(r-S)/(1-S)]\) and \(\min[1,r/S]\), with \(S\) evaluated there. The program asserts that the angular formula for \(S\) agrees with a mesh solution of the film transport equation, for diffuse and partly specular faces. Linear programs over discretized spectra reproduce both bounds, with a largest difference of \(7.7\times10^{-7}\). Random spectra test the extensions to mode-dependent specularity and arbitrary flight directions, and a rising \(S\) provides a counterexample. For a 100 nm film with \(r=0.400\), the output gives a ceiling of 0.585 at 100 nm and a floor of 0.241 at 1000 nm, while the ratio gives no information at 342 nm. Further lines show how measurement errors, specular faces, anisotropy and a temperature of 358 K change these bounds. The 358 K result assumes that every path scales as \(1/T\) and that each mode's share of the heat stays fixed.

## Check in Python

```python
"""Bounds on phonon mean-free-path accumulation from one conductivity ratio.

Result under test: if r = sum_i w_i S(L_i), with shares w_i >= 0 summing to 1
and S a non-increasing function of free path L with 0 <= S <= 1, then
    max(0, (r-S)/(1-S)) <= share of heat with L_i <= L <= min(1, r/S),
with S taken at L, where 0 < S < 1 is needed for both quotients to exist.
These are the best bounds when S runs from 1 to 0.
r: film/bulk conductivity ratio; S: suppression in a film, in-plane flow;
p: specularity of film faces (0 = diffuse); mu: cosine to the film normal.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from scipy.special import expn

thickness = 100.0
k_film, k_bulk = 60.0, 150.0          # W/(m K), rough typical values
temperature, hot_temperature = 300.0, 358.0
ratio = k_film / k_bulk

nodes, node_weights = np.polynomial.legendre.leggauss(200)
t = (nodes + 1) / 2
mu_grid = t**3                        # crowds points near grazing flight
mu_weights = node_weights / 2 * 3 * t**2


def suppression(path, p=0.0):
    """Angular integral of the film solution with specularity p."""
    path = np.asarray(path, dtype=float)
    x = thickness / (path[..., None] * mu_grid)
    loss = (1 - p) * (-np.expm1(-x)) / (x * (1 - p * np.exp(-x)))
    return np.sum(1.5 * mu_weights * (1 - mu_grid**2) * (1 - loss), axis=-1)


def closed_suppression(path):
    d = thickness / path
    return 1 - 3 / (8 * d) + 1.5 / d * (expn(3, d) - expn(5, d))


def normal_suppression(path):
    """Suppression for flight along the normal, diffuse faces."""
    x = thickness / path
    return 1 + np.expm1(-x) / x


def upper_bound(r, s):
    return np.minimum(1.0, r / s)


def lower_bound(r, s):
    return np.maximum(0.0, (r - s) / (1 - s))


def transport_suppression(path, p, cells=2000):
    """Solve the film transport equation on a mesh, then average the flux."""
    z, w = np.polynomial.legendre.leggauss(40)
    mu, w = (z + 1) / 2, w / 2
    a, h = path * mu, thickness / cells
    g = np.array([np.zeros_like(mu), np.ones_like(mu)])
    total = np.zeros_like(g)
    for _ in range(cells):
        new = (h + g * (a - h / 2)) / (a + h / 2)
        total += (g + new) * h / 2
        g = new
    start = p * g[0] / (1 - p * (g[1] - g[0]))
    mean = (total[0] + start * (total[1] - total[0])) / thickness
    return np.sum(1.5 * w * (1 - mu**2) * mean)


# Suppression function: mesh solution, angular integral and closed form.
transport_error = 0.0
for path in (30.0, 100.0, 1000.0):
    assert abs(suppression(path) - closed_suppression(path)) < 1e-8
    for p in (0.0, 0.4):
        error = abs(transport_suppression(path, p) - suppression(path, p))
        transport_error = max(transport_error, error)
assert transport_error < 1e-4         # mesh and angular discretization
scan = np.geomspace(1e-2, 1e8, 500)
for p in (0.0, 0.4):
    values = suppression(scan, p)
    assert np.all(np.diff(values) < 0)
    assert values[0] > 0.999 and values[-1] < 1e-4

path_equal = brentq(lambda q: suppression(q) - ratio, 1.0, 1e5)


def extreme_share(paths, inside, sense):
    """Largest (+1) or smallest (-1) share over all spectra giving ratio."""
    res = linprog(-sense * inside.astype(float),
                  A_eq=np.array([np.ones_like(paths), suppression(paths)]),
                  b_eq=[1.0, ratio], bounds=(0, None), method="highs")
    assert res.success
    return inside @ res.x


# Best possible bounds: linear programs over discretized spectra.
table_paths = [10.0, 30.0, 100.0, path_equal, 1000.0, 3000.0, 10000.0]
base = np.geomspace(1e-4, 1e9, 400)
lp_error = 0.0
for path in table_paths:
    grid = np.sort(np.append(base, [path, path * (1 + 1e-6)]))
    inside = grid <= path * (1 + 1e-9)
    s = suppression(path)
    lp_error = max(lp_error,
                   abs(extreme_share(grid, inside, 1) - upper_bound(ratio, s)),
                   abs(extreme_share(grid, inside, -1) - lower_bound(ratio, s)))
assert lp_error < 2e-5                # finite path range and solver tolerance

# Random spectra: mode-dependent faces between two envelopes, and
# arbitrary flight directions with the normal-flight envelope.
rng = np.random.default_rng(7)
for _ in range(300):
    paths = 10 ** rng.uniform(0, 5, 12)
    shares = rng.dirichlet(np.full(12, 0.2))
    low, high = suppression(paths), suppression(paths, 0.4)
    r_mixed = shares @ (low + rng.random(12) * (high - low))
    r_directed = shares @ normal_suppression(paths * rng.uniform(0.01, 1, 12))
    for j in range(12):
        share = shares[paths <= paths[j]].sum()
        assert share <= upper_bound(r_mixed, low[j]) + 1e-10
        assert share >= lower_bound(r_mixed, high[j]) - 1e-10
        safe = normal_suppression(paths[j])
        assert share <= upper_bound(r_directed, safe) + 1e-10

# A rising suppression breaks the upper bound: all heat in the shorter path.
rising = np.array([0.2, 0.9])
all_short = np.array([1.0, 0.0])
r_rising = all_short @ rising
rising_limit = upper_bound(r_rising, rising[1])
assert all_short.sum() > rising_limit

# Toy spectrum: density of modes ~ frequency^2, path ~ 1/frequency^2.
frequency = (np.arange(4000) + 0.5) / 4000


def toy_modes(shortest):
    paths = shortest / frequency**2
    shares = frequency**2 * paths
    return paths, shares / shares.sum()


def toy_ratio(shortest):
    paths, shares = toy_modes(shortest)
    return shares @ suppression(paths)


toy_shortest = brentq(lambda q: toy_ratio(q) - ratio, 1.0, 1000.0)
toy_paths, toy_shares = toy_modes(toy_shortest)
toy_table = []
for path in table_paths:
    share = toy_shares[toy_paths <= path].sum()
    formula = max(0.0, 1 - np.sqrt(toy_shortest / path))
    assert abs(share - formula) < 1e-3   # one mode in 4000 at the edge
    s = suppression(path)
    assert lower_bound(ratio, s) <= share <= upper_bound(ratio, s)
    toy_table.append(share)

# Measurement errors.
film_error, bulk_error = 0.10, 0.05
r_low = ratio * (1 - film_error) / (1 + bulk_error)
r_high = ratio * (1 + film_error) / (1 - bulk_error)
s100, s1000 = suppression(100.0), suppression(1000.0)
upper100, lower1000 = upper_bound(ratio, s100), lower_bound(ratio, s1000)

# Specularity, the same at all angles, that voids the 1000 nm lower bound.
p_break = brentq(lambda p: suppression(1000.0, p) - ratio, 0.0, 0.99)
speed, roughness = 6000.0, 0.3       # m/s and nm, rough typical values


def wave_number(f_thz):
    return 2 * np.pi * f_thz * 1e12 / speed * 1e-9


def normal_specularity(f_thz):
    return np.exp(-4 * (wave_number(f_thz) * roughness)**2)


for f_thz in (1.0, 2.0):
    q = wave_number(f_thz)
    amplitude = quad(lambda y: np.cos(2 * q * roughness * y)
                     * np.exp(-y * y / 2) / np.sqrt(2 * np.pi), -10, 10)[0]
    assert abs(amplitude**2 - normal_specularity(f_thz)) < 1e-8

# Hotter chip: paths scale as 1/T, heat-capacity weights held fixed.
equivalent_path = 100.0 * hot_temperature / temperature
hot_upper = upper_bound(ratio, suppression(equivalent_path))
grid = np.sort(np.append(base, equivalent_path))
hot_paths = grid * temperature / hot_temperature
hot_lp = extreme_share(grid, hot_paths <= 100.0 * (1 + 1e-9), 1)
assert abs(hot_lp - hot_upper) < 2e-5

wavelength = const.h * speed / (const.k * temperature) * 1e9

print(f"Film thickness: {thickness:.0f} nm; temperature: {temperature:.0f} K")
print(f"Film conductivity (rough): {k_film:.0f} W/(m K)")
print(f"Bulk conductivity (rough): {k_bulk:.0f} W/(m K)")
print(f"Conductivity ratio r: {ratio:.3f}")
print(f"Path where S = r: {path_equal:.1f} nm")
print("Path (nm) | S | lower bound | upper bound | toy accumulation")
for path, toy in zip(table_paths, toy_table):
    s = suppression(path)
    print(f"{path:8.1f} | {s:.4f} | {lower_bound(ratio, s):.4f} | "
          f"{upper_bound(ratio, s):.4f} | {toy:.4f}")
print(f"Toy spectrum shortest path: {toy_shortest:.2f} nm")
print(f"Least share with paths above 100 nm: {1 - upper100:.4f}")
print(f"Same in bulk conductivity: {(1 - upper100) * k_bulk:.1f} W/(m K)")
print(f"Assumed errors, film and bulk: {film_error:.0%}, {bulk_error:.0%}")
print(f"Range of r with errors: {r_low:.4f} to {r_high:.4f}")
print(f"Upper bound at 100 nm with errors: {upper_bound(r_high, s100):.4f}")
print(f"Lower bound at 1000 nm with errors: {lower_bound(r_low, s1000):.4f}")
print(f"All-angle specularity voiding lower bound at 1000 nm: {p_break:.4f}")
s_p = suppression(1000.0, 0.2)
print(f"S at 1000 nm for specularity 0.2: {s_p:.4f}")
print(f"Lower bound at 1000 nm, specularity up to 0.2: "
      f"{lower_bound(ratio, s_p):.4f}")
print(f"Rough sound speed: {speed:.0f} m/s; roughness: {roughness:.1f} nm")
for f_thz in (1.0, 2.0):
    print(f"Normal-incidence specularity at {f_thz:.0f} THz: "
          f"{normal_specularity(f_thz):.4f}")
for path in (10.0, 50.0, 100.0):
    s = normal_suppression(path)
    print(f"Any directions, {path:.0f} nm: envelope {s:.4f}, "
          f"upper bound {upper_bound(ratio, s):.4f}")
print(f"Isotropic upper bound at 50 nm: "
      f"{upper_bound(ratio, suppression(50.0)):.4f}")
print(f"Operating temperature: {hot_temperature:.0f} K")
print(f"Path at 300 K equivalent to 100 nm when hot: {equivalent_path:.1f} nm")
print(f"Upper bound at 100 nm when hot: {hot_upper:.4f}")
print(f"Thermal wavelength: {wavelength:.3f} nm")
print(f"Thermal wavelength / thickness: {wavelength / thickness:.4f}")
print(f"Rising-S counterexample: S = {rising[0]:.1f} then {rising[1]:.1f}, "
      f"true share {all_short.sum():.1f}, false limit {rising_limit:.4f}")
print(f"Largest transport-mesh difference in S: {transport_error:.1e}")
print(f"Largest linear-program difference in bounds: {lp_error:.1e}")
print("PASS")
```

Printed output:

```
Film thickness: 100 nm; temperature: 300 K
Film conductivity (rough): 60 W/(m K)
Bulk conductivity (rough): 150 W/(m K)
Conductivity ratio r: 0.400
Path where S = r: 342.0 nm
Path (nm) | S | lower bound | upper bound | toy accumulation
    10.0 | 0.9625 | 0.0000 | 0.4156 | 0.0000
    30.0 | 0.8881 | 0.0000 | 0.4504 | 0.0000
   100.0 | 0.6839 | 0.0000 | 0.5849 | 0.1342
   342.0 | 0.4000 | 0.0000 | 1.0000 | 0.5320
  1000.0 | 0.2091 | 0.2413 | 1.0000 | 0.7262
  3000.0 | 0.0961 | 0.3362 | 1.0000 | 0.8420
 10000.0 | 0.0378 | 0.3765 | 1.0000 | 0.9135
Toy spectrum shortest path: 74.95 nm
Least share with paths above 100 nm: 0.4151
Same in bulk conductivity: 62.3 W/(m K)
Assumed errors, film and bulk: 10%, 5%
Range of r with errors: 0.3429 to 0.4632
Upper bound at 100 nm with errors: 0.6773
Lower bound at 1000 nm with errors: 0.1691
All-angle specularity voiding lower bound at 1000 nm: 0.5484
S at 1000 nm for specularity 0.2: 0.2609
Lower bound at 1000 nm, specularity up to 0.2: 0.1882
Rough sound speed: 6000 m/s; roughness: 0.3 nm
Normal-incidence specularity at 1 THz: 0.6738
Normal-incidence specularity at 2 THz: 0.2062
Any directions, 10 nm: envelope 0.9000, upper bound 0.4444
Any directions, 50 nm: envelope 0.5677, upper bound 0.7046
Any directions, 100 nm: envelope 0.3679, upper bound 1.0000
Isotropic upper bound at 50 nm: 0.4883
Operating temperature: 358 K
Path at 300 K equivalent to 100 nm when hot: 119.3 nm
Upper bound at 100 nm when hot: 0.6214
Thermal wavelength: 0.960 nm
Thermal wavelength / thickness: 0.0096
Rising-S counterexample: S = 0.2 then 0.9, true share 1.0, false limit 0.2222
Largest transport-mesh difference in S: 6.9e-09
Largest linear-program difference in bounds: 7.7e-07
PASS
```
